\section*{Long-range dipole and quadrupole electron-phonon vertices and their Wannier interpolation}

\section*{The problem}

A transport calculation needs the electron-phonon vertex on a very fine mesh of phonon wave vectors $\mathbf q$, while linear-response calculations supply it on a coarse one. In a polar insulator the two are linked by Fourier interpolation only after the long-range electric fields of the phonons have been dealt with. This problem derives those fields from charge moments and determines what interpolation does with them.

The crystal is three-dimensional, insulating and time-reversal symmetric. The response is static and linear, and the self-consistent potential is local. The derivation uses Hartree atomic units; the electron has charge $-1$. Atom $\kappa$, at $\boldsymbol\tau_\kappa$ in a cell of volume $\Omega$, is displaced along $\alpha$ with amplitude $e^{i\mathbf q\cdot\mathbf R}$ in cell $\mathbf R$. The vertex is the change of electron potential energy per unit displacement. Repeated Cartesian indices are summed.

\section*{(a) Isolating the macroscopic field}

\textbf{Question.} For small $\mathbf q\neq0$, separate from the self-consistent potential the part carried by the $\mathbf G=0$ Coulomb term, without approximation.

\textbf{Solution.} Let $\chi_0$ be the independent-electron response, so that $\delta n=\chi_0\,\delta V$. Write the Coulomb kernel as $\bar v$ plus its $\mathbf G=0$ part, $4\pi/q^2$, and let $\bar f=\bar v+f_{xc}$. The displaced ion contributes a charge $\rho_{\rm ion}$ and possibly a short-range potential. Let $\bar w$ be its direct potential without the $\mathbf G=0$ term. Then
\begin{equation}
\delta V=\bar w+\bar f\chi_0\,\delta V+\Phi\,e^{i\mathbf q\cdot\mathbf r},\qquad
\Phi=-\frac{4\pi}{\Omega q^2}\,\rho(\mathbf q),
\end{equation}
where $\rho(\mathbf q)=\int_{\rm cell}e^{-i\mathbf q\cdot\mathbf r}(\rho_{\rm ion}-\delta n)\,d^3r$ is the total charge component. The minus sign in $\Phi$ is the electron's charge.

With $D=(1-\bar f\chi_0)^{-1}$, the solution is
\begin{equation}
\delta V=\bar V+\Phi\,D e^{i\mathbf q\cdot\mathbf r},\qquad \bar V=D\bar w .
\end{equation}
Here $\bar V$ is the short-circuit potential, found with no macroscopic field. Let $\bar\rho(\mathbf q)$ be the charge that accompanies it, and define
\begin{equation}
\bar\chi(\mathbf q)=\frac1\Omega\int_{\rm cell}e^{-i\mathbf q\cdot\mathbf r}\,\chi_0De^{i\mathbf q\cdot\mathbf r}\,d^3r .
\end{equation}
The electrons also respond to $\Phi$, so $\rho=\bar\rho-\Omega\bar\chi\Phi$. Inserting this in the definition of $\Phi$ gives
\begin{equation}
\Phi\left(1-\frac{4\pi\bar\chi}{q^2}\right)=-\frac{4\pi\bar\rho}{\Omega q^2}
\quad\Longrightarrow\quad
\Phi=-\frac{4\pi\bar\rho}{\Omega q^2\epsilon(\mathbf q)},\qquad
\epsilon=1-\frac{4\pi\bar\chi}{q^2}.
\end{equation}
The matrix element between Bloch states is therefore
\begin{equation}
g_{mn}=\bar V_{mn}-\frac{4\pi}{\Omega}\frac{\bar\rho_{\kappa\alpha}(\mathbf q)\,\tilde F_{mn}(\mathbf q)}{q^2\epsilon(\mathbf q)},\qquad
\tilde F_{mn}=\langle\psi_{m\mathbf k+\mathbf q}|De^{i\mathbf q\cdot\mathbf r}|\psi_{n\mathbf k}\rangle .
\label{exact}
\end{equation}
In an insulator, and for a short-ranged kernel $f_{xc}$ such as that of the local-density or gradient approximations, the short-circuit response has no singularity at $\mathbf q=0$. A kernel with a $1/q^2$ part of its own falls outside this statement. Hence, for nondegenerate bands and a smooth choice of Bloch phases, $\bar V_{mn}$, $\bar\rho$, $\tilde F$ and $\bar\chi$ are analytic there, and the denominator carries all the non-analytic behaviour. At a band degeneracy the eigenstates themselves can depend on the direction of $\mathbf q$; the statement, and the expansion below, then hold in a basis of states that is smooth in $\mathbf k$, such as the one used in Wannier interpolation. In a metal a uniform potential can move charge, $\bar\chi(0)\ne0$, and the expansion below does not apply.

\section*{(b) Expansion in charge moments}

\textbf{Question.} Expand the second term of (\ref{exact}) through order $q^0$, keeping every contribution of that order.

\textbf{Solution.} First take the denominator. A uniform potential induces no density, so $\bar\chi(0)=0$. The static kernel $\chi_0D$ is symmetric under exchange of its two positions. Exchanging them in the definition of $\bar\chi$ turns $\mathbf q$ into $-\mathbf q$, so $\bar\chi$ is even. It therefore starts at second order and has no cubic term:
\begin{equation}
q^2\epsilon(\mathbf q)=q^2-4\pi\bar\chi=\mathbf q\cdot\boldsymbol\epsilon_\infty\cdot\mathbf q+O(q^4).
\end{equation}

Next take the charge. By linearity, the short-circuit charge is a sum over cells, with weights $e^{i\mathbf q\cdot\mathbf R}$, of the charge produced by displacing one atom. The cell integral of this sum equals the integral over all space of $e^{-i\mathbf q\cdot\mathbf r}$ times the charge produced by displacing the atom in cell $\mathbf R=0$ alone. With $\mathbf x=\mathbf r-\boldsymbol\tau_\kappa$, we have $e^{-i\mathbf q\cdot\mathbf x}=1-i\mathbf q\cdot\mathbf x-\tfrac12(\mathbf q\cdot\mathbf x)^2+\dots$. Charge conservation removes the first term. The next two define the Born charge $Z_{\kappa\alpha,\beta}$ and the dynamical quadrupole $Q^{\beta\gamma}_{\kappa\alpha}$, the first and second moments of the short-circuit charge:
\begin{equation}
\bar\rho_{\kappa\alpha}=e^{-i\mathbf q\cdot\boldsymbol\tau_\kappa}\left[-iq_\beta Z_{\kappa\alpha,\beta}-\tfrac12q_\beta q_\gamma Q^{\beta\gamma}_{\kappa\alpha}+O(q^3)\right].
\end{equation}

Last take the electron factor. Since $\chi_0$ acting on a constant vanishes, $D1=1$, and
$De^{i\mathbf q\cdot\mathbf r}=e^{i\mathbf q\cdot\mathbf r}[1+iq_\gamma\varphi_\gamma(\mathbf r)+O(q^2)]$, where the periodic function $\varphi_\gamma$ is the local-field potential. For the periodic Bloch parts, differentiating $\langle u_m|u_n\rangle=\delta_{mn}$ gives
\begin{equation}
\langle u_{m\mathbf k+\mathbf q}|u_{n\mathbf k}\rangle
=\delta_{mn}-\mathbf q\cdot\langle u_m|\nabla_{\mathbf k}u_n\rangle
=\delta_{mn}+i\mathbf q\cdot\mathbf A_{mn},\quad
\mathbf A_{mn}=i\langle u_m|\nabla_{\mathbf k}u_n\rangle ,
\end{equation}
to first order. So $\tilde F_{mn}=\delta_{mn}+i\mathbf q\cdot\tilde{\mathbf r}_{mn}+O(q^2)$, with the dressed position element $\tilde{\mathbf r}_{mn}=\mathbf A_{mn}+\langle u_m|\boldsymbol\varphi|u_n\rangle$.

Multiplying the factors, and using $i\cdot i=-1$ in the cross term, gives
\begin{equation}
g^{L}_{mn}=\frac{4\pi}{\Omega}\,
\frac{e^{-i\mathbf q\cdot\boldsymbol\tau_\kappa}}{\mathbf q\cdot\boldsymbol\epsilon_\infty\cdot\mathbf q}
\left[\left(iq_\beta Z_{\kappa\alpha,\beta}+\tfrac12q_\beta q_\gamma Q^{\beta\gamma}_{\kappa\alpha}\right)\delta_{mn}
-q_\beta Z_{\kappa\alpha,\beta}\,\mathbf q\cdot\tilde{\mathbf r}_{mn}\right].
\label{vertex}
\end{equation}
The dipole term diverges as $1/q$. The other two stay finite but depend on the direction from which $\mathbf q$ approaches zero. The last is of the same order as the quadrupole term, so keeping $Q$ while dropping $\tilde{\mathbf r}$ is in general inconsistent.

\section*{(c) A test crystal}

\textbf{Question.} Check these results on a crystal whose full response can be solved at every $\mathbf q$.

\textbf{Solution.} Take a zincblende lattice of ions with charges $\pm0.65\,e$. The cation and anion have polarizability volumes $0.0005$ and $0.0084\ \mathrm{nm^3}$, and the lattice constant is $a=0.587$ nm. All induced dipoles are solved self-consistently. The dipoles are smeared by Gaussians of standard deviation 0.03 nm. The electron occupies Gaussian $s$ and $p_z$ orbitals on the cation; the $s$ density has a standard deviation of 0.10 nm along each axis. Lengths are now in nm and energies in eV, so each Coulomb factor acquires $k=e^2/4\pi\epsilon_0=1.440$ eV nm.

For cubic sites the Lorentz field gives an independent value of $\epsilon_\infty$ and $Z$. A polarization $P$ produces the extra site field $4\pi P/3$. With $x=(4\pi/3)\sum\alpha/\Omega$, solving $P=(\sum\alpha/\Omega)(E+4\pi P/3)$ and using $\epsilon_\infty=1+4\pi P/E$ gives
\begin{equation}
\epsilon_\infty=\frac{1+2x}{1-x},\qquad
Z=\frac{Z_{\rm ion}}{1-x}=Z_{\rm ion}\frac{\epsilon_\infty+2}{3}.
\end{equation}
The second result follows from $P=Z_{\rm ion}u/\Omega+xP$ at zero macroscopic field. Here $\Omega=a^3/4=0.05057\ \mathrm{nm^3}$ and $x\simeq0.737$, so $\epsilon_\infty=9.42$ and $Z=0.65\times11.42/3=2.47\,e$. The lattice response returns the same values, with opposite Born charges on the two ions.

Tetrahedral symmetry leaves one quadrupole constant per atom: $Q_{\kappa\alpha}^{\beta\gamma}=Q_\kappa$ when $\alpha,\beta,\gamma$ all differ, and zero otherwise. The response gives $Q=1.213\ e\,$nm (22.9 $e\,$bohr) for the cation and $0.072\ e\,$nm (1.4 $e\,$bohr) for the anion.

The separation (\ref{exact}) agrees with the full solution at $|\mathbf q|=2.57\ \mathrm{nm^{-1}}$: the largest difference is $2\times10^{-14}$ of the largest vertex element. The expansion is tested at $|\mathbf q|=0.001\ \mathrm{nm^{-1}}$ along $[100]$, $[110]$, $[111]$ and $[1\bar23]$. A remainder that is continuous at $\Gamma$ must lose its dependence on direction there. For the $s$ orbital, the largest deviation from the directional mean is 18.7 eV/nm after removal of the dipole term and 0.0012 eV/nm after removal of both terms. The latter doubles when $q$ doubles, as expected of a remainder of order $q$.

The $s$--$p_z$ element tests the last term of (\ref{vertex}). Its bare position element is 0.100 nm; local fields dress it to 0.181 nm. The directional deviation is 3.10 eV/nm if the bare value is used and 0.003 eV/nm with the dressed one.

\section*{(d) What Fourier interpolation does}

\textbf{Question.} Determine how the interpolation error near $\Gamma$ depends on the mesh when nothing, the dipole term, or all of (\ref{vertex}) is subtracted first.

\textbf{Solution.} Wannier interpolation transforms the vertex on an $N\times N\times N$ mesh to lattice vectors, and sums the resulting finite Fourier series at the wanted $\mathbf q$. This works well if the real-space coefficients are short-ranged. For isotropic $\epsilon_\infty$, start from
\begin{equation}
\int\frac{d^3q}{(2\pi)^3}\,\frac{4\pi}{q^2}\,e^{i\mathbf q\cdot\mathbf x}=\frac1{|\mathbf x|}.
\end{equation}
Each factor $iq_\beta$ in the numerator becomes a derivative $\partial_\beta$. One, two and three factors therefore give $x^{-2}$, $x^{-3}$ and $x^{-4}$, apart from contact terms at the origin. These are the tails of the dipole, quadrupole and octupole terms, of degree $p=-1,0,1$ in $q$. An anisotropic $\boldsymbol\epsilon_\infty$ rescales the axes and leaves the powers unchanged.

The error follows from scaling. Let $h\propto1/N$ be the mesh step and write $\mathbf q=h\mathbf s$. A term of degree $p$ obeys $f(h\mathbf s)=h^pf(\mathbf s)$, at the mesh points as well as at the target. Interpolation is linear, so near $\Gamma$, at fixed $\mathbf s$ and for large $N$,
\begin{equation}
\text{error}\propto h^p\propto N^{-p}.
\end{equation}
At a fixed fraction of the mesh step, the error thus grows as $N$ with no subtraction, stays constant with the dipole removed, and falls as $1/N$ with all of (\ref{vertex}) removed.

There is also a bound that no refinement evades. A finite Fourier series is continuous, so it has one value at $\Gamma$. If the function has two directional limits $f_1$ and $f_2$, the error near $\Gamma$ reaches at least $|f_1-f_2|/2$. For the dipole term it is unbounded. This is the sense in which subtraction is necessary: uniform accuracy near $\Gamma$ is impossible without it. At a fixed $\mathbf q\ne0$ the unsubtracted series does converge, but only once the mesh step is well below $|\mathbf q|$.

The subtracted function must be periodic in $\mathbf q$. With $\mathbf K=\mathbf q+\mathbf G$ and an orbital centred at $\mathbf t$, take
\begin{equation}
g^L(\mathbf q)=\frac{4\pi}{\Omega}\sum_{\mathbf G}
\frac{iK_\beta Z_{\kappa\alpha,\beta}+\frac12K_\beta K_\gamma Q^{\beta\gamma}_{\kappa\alpha}}{\mathbf K\cdot\boldsymbol\epsilon_\infty\cdot\mathbf K}\,
e^{i\mathbf K\cdot(\mathbf t-\boldsymbol\tau_\kappa)}e^{-K^2\eta^2/2},
\end{equation}
adding the $\tilde{\mathbf r}$ term where it is nonzero, with $\tilde{\mathbf r}$ measured from $\mathbf t$ because the phase already contains the orbital's centre. Terms with $\mathbf G\ne0$ are analytic near $\Gamma$. In the $\mathbf G=0$ term the filter is $1-O(q^2)$, which alters the vertex only at order $q$. The procedure is to subtract $g^L$ on the coarse mesh, interpolate the remainder, and add $g^L$ back at the fine $\mathbf q$. At $\Gamma$ itself the $\mathbf G=0$ term is omitted from both the vertex and $g^L$, which gives the remainder its limiting value.

For the $s$ orbital, where $\tilde{\mathbf r}$ vanishes by symmetry, the largest errors over the four directions at 0.37 of a mesh step are, with $\eta=0.15$ nm and in eV/nm:
\begin{center}
\begin{tabular}{lccc}
Subtracted & $N=6$ & $N=12$ & ratio\\
nothing & 65.8 & 127.6 & 1.94\\
dipole & 17.4 & 17.7 & 1.02\\
dipole and quadrupole & 2.10 & 0.65 & 0.31
\end{tabular}
\end{center}
The first two ratios are close to the predicted 2 and 1. The third lies below the predicted $1/2$: the error falls with refinement, but these two meshes do not establish its power.

\section*{(e) Optical and acoustic phonons}

\textbf{Question.} Find the leading long-range vertices of longitudinal optical (LO) and acoustic (LA) phonons along $[111]$, and evaluate them at the wave vector of LO emission.

\textbf{Solution.} Give atom $\kappa$ the displacement $w_\kappa\mathbf n\,e^{i\mathbf q\cdot(\mathbf R+\boldsymbol\tau_\kappa)}$, with $\mathbf n=\mathbf q/q$. The new phase cancels $e^{-i\mathbf q\cdot\boldsymbol\tau_\kappa}$ in (\ref{vertex}). Along $[111]$, six index permutations contribute to the quadrupole sum, so
\begin{equation}
\tfrac12n_\alpha n_\beta n_\gamma Q^{\beta\gamma}_{\kappa\alpha}=\tfrac12\cdot6\cdot\frac{Q_\kappa}{3\sqrt3}=\frac{Q_\kappa}{\sqrt3},
\quad
g^L=C\sum_\kappa w_\kappa\left(\frac{iZ_\kappa}{q}+\frac{Q_\kappa}{\sqrt3}\right),
\end{equation}
with $C=4\pi k/(\Omega\epsilon_\infty)=18.10/(0.05057\times9.418)=38.0\ \mathrm{eV/(e\,nm^2)}$, the charge unit $e$ being the one in which $Z$ and $Q$ are given.

For the LO mode, unit relative displacement at a fixed centre of mass means $w_1=\mu/M_1$ and $w_2=-\mu/M_2$, where $\mu$ is the reduced mass. Since $Z_2=-Z_1$, the dipole sum is $Z_1=Z$. The masses 114.8 and 31.0 u give $\mu=24.4$ u. With phonon energy $\hbar\omega=43$ meV, the zero-point amplitude is $u_0=\sqrt{\hbar/2\mu\omega}=0.00446$ nm. An electron of mass $0.08\,m_e$ that just has the energy to emit this phonon has $q_0=\sqrt{2m\hbar\omega}/\hbar=0.300\ \mathrm{nm^{-1}}$. Hence
\begin{equation}
|g_{\rm LO}|\simeq u_0\frac{CZ}{q_0}
=0.00446\times\frac{38.0\times2.47}{0.300}\simeq1.40\ \mathrm{eV},
\end{equation}
normalized to one cell. The full solution also gives 1.40 eV. The quadrupole part is 0.020 eV, or 1.4\% of the dipole part. For this orbital it is real while the dipole part is imaginary, so these two parts add in quadrature and $Q$ raises $|g|^2$ by only about $2\times10^{-4}$ of its dipole value.

For rigid acoustic motion $w_1=w_2=1$, and the dipole terms cancel because the Born charges sum to zero. What remains is the clamped-ion piezoelectric vertex,
\begin{equation}
g_{\rm LA}=\frac{C}{\sqrt3}(Q_1+Q_2)=\frac{38.0\times1.285}{1.732}=28.2\ \mathrm{eV/nm},
\end{equation}
per unit displacement. The full solution has a real part of 28.2 eV/nm and an imaginary part of $-0.8$ eV/nm, which is beyond the order of the formula.

On the $12^3$ mesh the step is $2\pi\sqrt3/(12a)=1.54\ \mathrm{nm^{-1}}$, five times $q_0$. Interpolation without subtraction gives $|g_{\rm LO}|=0.09$ eV and $|g_{\rm LA}|=2.0$ eV/nm. Removing the dipole restores the LO value, 1.40 eV, but leaves the LA value at 2.0 eV/nm, since the subtracted dipoles cancel in that mode. Removing both terms gives 28.2 eV/nm, with an error of 0.008 eV/nm relative to the full solution. Bringing the mesh step down to $q_0$ would take $N\approx62$.

\textbf{Relation to a real semiconductor.} The lattice constant, masses, phonon energy, electron mass, $\epsilon_\infty$ and $Z$ are in the rough regime of InP. The quadrupoles are not fitted to it: the model responds only through dipoles on the ions, whereas a covalent crystal also responds in its bonds. The value 28.2 eV/nm is therefore not a prediction for InP.

A real acoustic phonon also shifts the two sublattices relative to each other by an amount proportional to $q$. Multiplied by the $1/q$ dipole vertex, this gives a term of the same order as $Q$. With a rough internal-strain parameter $\zeta=0.6$, the relative shift along $[111]$ is $\zeta aq/(2\sqrt3)$ per unit displacement, and the extra term has size $CZ\zeta a/(2\sqrt3)=9.6$ eV/nm. In this model its sign is opposite to that of the clamped-ion value, so the sum is 18.6 eV/nm if the sublattices shift as they would at zero macroscopic field. The longitudinal field of the wave itself also moves the ions. At long wavelength this lowers the sum by the factor $\epsilon_\infty/\epsilon_0$, where $\epsilon_0$ is here the static dielectric constant including the ionic response. The balance between the two contributions depends on the crystal, so the ratio found here should not be carried over to a real one. Both the strain-induced and the field-induced sublattice shifts are included when the vertex is evaluated with the true phonon eigenvectors.

Free carriers screen the long-range field. At $10^{16}\ \mathrm{cm^{-3}}$ and 300 K, a static estimate with $\epsilon_\infty$ gives $(q_D/q_0)^2=0.008$, where $q_D$ is the inverse Debye length. In this estimate the vertex at $q_0$ is lowered by about 0.8\%. The carriers respond less fully at the wave vector and frequency of the LO phonon, so the actual reduction there is smaller. Higher doping strengthens the static screening. At the LO frequency the carriers can instead enhance the field at wave vectors well below $q_0$, and the estimate fails once the plasma frequency approaches that of the phonon. The carriers are nondegenerate, with a density 0.018 of the effective density of states. For a gap of 1.35 eV, band nonparabolicity enters at the scale $\hbar\omega/E_g\simeq3\%$, and the static treatment of the electronic response at $(\hbar\omega/E_g)^2\simeq0.1\%$. The remaining digits are in the numerical output.

\section*{Computed results}
\begin{verbatim}
lattice constant 0.587 nm, cell volume 0.05057 nm^3
bare ion charges 0.65, -0.65 e; polarizabilities 0.0005, 0.0084 nm^3
widths: site 0.03, orbital 0.1, filter 0.15 nm
k = e^2/(4 pi eps0) = 1.43996 eV nm
eps_inf from response 9.4184, Lorentz theory 9.4184
Born charge cation 2.4740 e, anion -2.4740 e, Lorentz 2.4740 e
quadrupole Q_x^yz: cation 1.2132, anion 0.0722 e nm
same in atomic units: 22.926, 1.365 e bohr
exact separation at |q|=2.567 1/nm: relative error 2.1e-14
direction spread of remainder, s orbital, |q|=0.001 1/nm:
  dipole removed 18.6577 eV/nm; both removed 0.00120 eV/nm
  both removed, |q|=0.002 1/nm: 0.00239 eV/nm
s-p position element: bare 0.1000, dressed 0.1814 nm
  s-p spread: bare 3.0989, dressed 0.00341 eV/nm
real-space decay powers: 2.0000, 3.0000, 4.0000
smallest dipole stiffness on meshes 32.57 1/nm^3
largest interpolation error at 0.37 mesh step (eV/nm):
  removed none: N=6 65.7976, N=12 127.5734, ratio 1.939
  removed dipole: N=6 17.3861, N=12 17.7147, ratio 1.019
  removed dipole+quadrupole: N=6 2.0964, N=12 0.6480, ratio 0.309
phonon energy 0.043 eV, electron mass 0.08 m_e, gap 1.35 eV
masses 114.8, 31.0 u; reduced mass 24.409 u
zero-point amplitude 0.004462 nm; emission wave vector 0.3005 1/nm
LO [111] vertex: direct 1.3955 eV, dipole formula 1.3960 eV
LO [111] quadrupole part 0.01968 eV, ratio to dipole 0.01410
LA [111] vertex: direct 28.2008 -0.7882i eV/nm
LA [111] quadrupole formula 28.1973 eV/nm
interpolated at emission wave vector: |LO| eV, |LA| eV/nm, LA error eV/nm
  N=6, removed none: 0.0231, 1.1628, 27.7211
  N=6, removed dipole: 1.3952, 1.1603, 27.7210
  N=6, removed dipole+quadrupole: 1.3954, 28.2205, 0.2677
  N=12, removed none: 0.0944, 2.0453, 26.3106
  N=12, removed dipole: 1.3954, 2.0454, 26.3107
  N=12, removed dipole+quadrupole: 1.3955, 28.2169, 0.0082
carriers 1e+16 cm^-3 at 300 K: screening (qD/q)^2 = 0.00823
degeneracy n/Nc = 0.0176, Nc = 5.678e+17 cm^-3
nonparabolicity hw/gap = 0.0319; non-adiabatic (hw/gap)^2 = 0.00101
internal strain, zeta=0.6: LA term of size 9.557 eV/nm
\end{verbatim}
